\section*{Exponential breakdown statistics from healing defects in percolation columns}

\section{Result and conditions}

An insulating film is divided into $N$ columns, each a stack of $n\ge 2$ cells. A sound cell becomes defective at rate $g$, and a defective cell heals at rate $r$. All cells act independently and start sound. The film fails when, for the first time, all $n$ cells of some column are defective together. Define
\begin{equation}
x=\frac gr,\qquad \kappa_0=n\,g\,x^{n-1},\qquad H_m=\sum_{j=1}^{m}\frac1j .
\end{equation}
The probability that the film survives to time $t$ is then
\begin{equation}
S_N(t)\simeq e^{-N\kappa_0t},\qquad N\kappa_0=N\,n\,g\left(\frac gr\right)^{n-1},
\label{main}
\end{equation}
under two conditions:
\begin{equation}
n x\ll1,\qquad \frac{N\kappa_0H_{n-1}}{r}\ll1 .
\label{cond}
\end{equation}
The first makes defects rare within a column. The second makes the film outlive the time in which the defect population settles. It does not follow from the first, since $N$ can be large enough to violate it at any $x$.

The rate has a direct reading. A given set of $n-1$ cells is defective with probability close to $x^{n-1}$, the missing cell is created at rate $g$, and there are $n$ choices for the missing cell. For $n=1$ the first defect completes the column, so the rate is $Ng$ and healing plays no part.

\section{One column as a chain of states}

Let $k$ be the number of defective cells in a column. It rises at rate $\lambda_k=(n-k)g$ and falls at rate $\mu_k=kr$. Let $p_k(t)$ be the probability that the column is in state $k$ and has not yet been complete. For $k=0,\dots,n-1$,
\begin{equation}
\dot p_k=\lambda_{k-1}p_{k-1}+\mu_{k+1}p_{k+1}-(\lambda_k+\mu_k)p_k ,
\label{master}
\end{equation}
where $p_{-1}=0$, and $p_n=0$ because a complete column does not return. Write this as $\dot p=-Ap$. The density of the completion time is $f(t)=\lambda_{n-1}p_{n-1}(t)$.

With $p_k(0)=\delta_{k0}$, the Laplace transform obeys $(s+A)\tilde p=e_0$, where $e_0$ is the unit vector of state $0$. Cramer's rule gives $\tilde p_{n-1}$ as $(-1)^{n-1}$ times a minor, divided by $\det(s+A)$. The minor omits row $0$ and column $n-1$. It is upper triangular, with diagonal entries $-\lambda_0,\dots,-\lambda_{n-2}$, so the signs cancel. Multiplication by $\lambda_{n-1}$ gives
\begin{equation}
\tilde f(s)=\frac{\prod_{k=0}^{n-1}\lambda_k}{\det(s+A)}
=\frac{n!\,g^n}{\det(s+A)} .
\label{laplace}
\end{equation}

A diagonal change of scale turns $A$ into a symmetric tridiagonal matrix $B$ with the same diagonal and with off-diagonal entries $-\sqrt{\lambda_k\mu_{k+1}}$. Its quadratic form is a sum of squares,
\begin{equation}
v^{T}Bv=\sum_{k=0}^{n-2}\left(\sqrt{\lambda_k}\,v_k-\sqrt{\mu_{k+1}}\,v_{k+1}\right)^2+\lambda_{n-1}v_{n-1}^2 .
\end{equation}
It vanishes only if $v_{n-1}=0$, which forces $v_{n-2}=0$ and so on down to $v_0$. The eigenvalues $\theta_i$ are therefore positive. They are distinct, because the nonzero off-diagonal entries fix each eigenvector by its first component. The sum of squares also says $B=C^TC$, with $C$ upper triangular and diagonal entries $\sqrt{\lambda_k}$. Hence
\begin{equation}
\prod_i\theta_i=\det A=\prod_k\lambda_k=n!\,g^n,\qquad
\tilde f(s)=\prod_i\frac{\theta_i}{s+\theta_i}.
\label{product}
\end{equation}
The completion time has the law of a sum of $n$ independent exponential times with rates $\theta_i$. Partial fractions give the survival probability of one column,
\begin{equation}
S(t)=\sum_i e^{-\theta_it}\prod_{j\ne i}\frac{\theta_j}{\theta_j-\theta_i}.
\label{survival}
\end{equation}

\section{The slow rate and its first correction}

As $x\to0$ at fixed $r$, the creation terms in $A$ vanish. The matrix becomes triangular, with eigenvalues $0,r,2r,\dots,(n-1)r$. Eigenvalues are continuous in the matrix entries, so $n-1$ of the $\theta_i$ tend to $r,\dots,(n-1)r$, and one, called $\kappa$, tends to zero. The product rule fixes how it does so:
\begin{equation}
\kappa=\frac{n!\,g^n}{\prod_{\rm fast}\theta_i}
\simeq\frac{n!\,g^n}{(n-1)!\,r^{n-1}}=n\,g\,x^{n-1}=\kappa_0 .
\label{slow}
\end{equation}

The mean completion time supplies the next order. Let $m_k$ be the mean time to reach $k+1$ for the first time from $k$. The first move takes a mean time $1/(\lambda_k+\mu_k)$. With probability $\mu_k/(\lambda_k+\mu_k)$ it goes down, and the column then needs $m_{k-1}+m_k$ more. Solving for $m_k$,
\begin{equation}
\lambda_km_k=1+\mu_km_{k-1}.
\end{equation}
Let $\pi_k=\binom nkx^k$. Because $k\binom nk=(n-k+1)\binom n{k-1}$, these weights satisfy $\mu_k\pi_k=\lambda_{k-1}\pi_{k-1}$. Multiplication by $\pi_k$ gives
\begin{equation}
\lambda_k\pi_km_k=\pi_k+\lambda_{k-1}\pi_{k-1}m_{k-1}=\sum_{j=0}^k\pi_j .
\end{equation}
The mean completion time is therefore
\begin{equation}
T=\sum_{k=0}^{n-1}m_k=\sum_{k=0}^{n-1}\frac{\sum_{j\le k}\binom njx^j}{(n-k)g\binom nkx^k}.
\end{equation}
For $k=n-1$ the denominator is $\kappa_0$ and the numerator is $1+nx+O(x^2)$. For $k=n-2$ the denominator is $n(n-1)gx^{n-2}=(n-1)\kappa_0/x$. Earlier terms are smaller by further powers of $x$. Thus
\begin{equation}
T=\frac1{\kappa_0}\left[1+\left(n+\frac1{n-1}\right)x+O(x^2)\right].
\end{equation}
By \eqref{product}, $T$ is also $1/\kappa$ plus the sum of the fast $1/\theta_i$. That sum is close to $H_{n-1}/r$, which relative to $1/\kappa_0$ is $nH_{n-1}x^n$, of order $x^2$ or smaller. It follows that
\begin{equation}
\kappa=\kappa_0\left[1-\left(n+\frac1{n-1}\right)x+O(x^2)\right].
\label{correction}
\end{equation}

\section{Why the film lifetime is exponential}

Split the completion time of a column into $E+R$, where $E$ is exponential with rate $\kappa$ and $R$ is the sum of the fast parts. Since $R\ge0$, $S(t)\ge P(E>t)=e^{-\kappa t}$. For a given $R$, $P(E>t-R)\le e^{-\kappa(t-R)}$. The average over $R$ gives
\begin{equation}
e^{-\kappa t}\le S(t)\le A_+e^{-\kappa t},\qquad
A_+=\prod_{\rm fast}\frac{\theta_i}{\theta_i-\kappa}.
\end{equation}
The average is finite because each fast rate exceeds $\kappa$. The columns are independent, so $S_N=S^N$ and
\begin{equation}
0\le\ln S_N(t)+N\kappa t\le N\ln A_+
\simeq\frac{N\kappa_0H_{n-1}}r .
\label{bound}
\end{equation}
This is the second condition in \eqref{cond}. It limits the effect of the transient. The use of $\kappa_0$ for $\kappa$ shifts the exponent further, by the relative amount in \eqref{correction}.

The upper bound is approached at late times, because $A_+$ is the coefficient of the slow term in \eqref{survival}. The late law is an exponential shifted by a delay $t_d=\ln A_+/\kappa\simeq H_{n-1}/r$. A column that starts sound reaches its steady hazard once $ne^{-rt}\ll1$. A column left with defects takes longer to forget them, because $e^{-rt}$ must fall well below $x$; in the example below this takes about $15/r$.

\section{The transient and the large-film limit}

When the second condition fails, the early hazard is needed. For $\kappa_0t\ll1$ the slow eigenvalue in \eqref{laplace} may be set to zero and the fast ones to $kr$:
\begin{equation}
\tilde f(s)\simeq\frac{n!\,g^n}{s\prod_{k=1}^{n-1}(s+kr)} .
\end{equation}
The residue at $s=-jr$ is $\kappa_0(-1)^j\binom{n-1}j$, since the product of $k-j$ over $k\ne j$, from $0$ to $n-1$, is $(-1)^jj!(n-1-j)!$. Summing the exponentials by the binomial theorem,
\begin{equation}
f(t)\simeq\kappa_0\left(1-e^{-rt}\right)^{n-1}.
\label{hazard}
\end{equation}
While $S\simeq1$ this density is the hazard, the failure rate of columns still intact. For $rt\gg1$ the hazard is the constant $\kappa\simeq\kappa_0$, so \eqref{hazard} serves as the hazard at all times to leading order in $x$. The film then obeys
\begin{equation}
S_N(t)\simeq e^{-N\Lambda(t)},\qquad
\Lambda(t)=\kappa_0\int_0^t\left(1-e^{-rt'}\right)^{n-1}dt' .
\label{general}
\end{equation}

For $rt\ll1$ the integrand is $(rt')^{n-1}$, and $\Lambda\simeq\kappa_0r^{n-1}t^n/n=(gt)^n$. Healing has not yet acted. For $rt\gg1$, put $y=1-e^{-rt'}$ in the missing area:
\begin{equation}
\int_0^\infty\left[1-(1-e^{-rt'})^{n-1}\right]dt'
=\frac1r\int_0^1\frac{1-y^{n-1}}{1-y}\,dy=\frac{H_{n-1}}r ,
\end{equation}
because the last integrand is $1+y+\dots+y^{n-2}$. Hence $\Lambda\simeq\kappa_0(t-H_{n-1}/r)$, with the delay found above. On a Weibull plot, $\ln(-\ln S_N)$ against $\ln t$, the slope falls from $n$ to $1$.

Without healing, each cell is defective at time $t$ with probability $1-e^{-gt}$, so
\begin{equation}
S_N(t)=\left[1-\left(1-e^{-gt}\right)^n\right]^N .
\label{nohealing}
\end{equation}
For large $N$ the median then scales as $N^{-1/n}$, while \eqref{main} gives $N^{-1}$. The extrapolation from a small test area to a large product area depends on which regime applies.

\section{Worked example}

Take a film of thickness $3\,\mathrm{nm}$ and area $1\,\mu\mathrm m^2$, divided into cells of edge $1\,\mathrm{nm}$. Then $n=3$ and $N=10^6$. Choose $g=10^{-6}\,\mathrm{s^{-1}}$ and $r=10^{-2}\,\mathrm{s^{-1}}$, so $x=10^{-4}$. The rates are
\begin{align}
\kappa_0&=3\times10^{-6}\times(10^{-4})^2=3.0\times10^{-14}\,\mathrm{s^{-1}},\\
N\kappa_0&=3.0\times10^{-8}\,\mathrm{s^{-1}} .
\end{align}
The mean life is $3.33\times10^7\,\mathrm s$, or $386$ days. The median is $\ln2/(N\kappa_0)=2.31\times10^7\,\mathrm s$.

The eigenvalues of $B$, computed with 50-digit arithmetic, give $\kappa=2.99895\times10^{-14}\,\mathrm{s^{-1}}$. The simple rate is too high by $3.5\times10^{-4}$ of this value, as \eqref{correction} predicts: $(3+\tfrac12)\times10^{-4}$. The delay is $1.5/r=150\,\mathrm s$, and the bound in \eqref{bound} is $4.5\times10^{-6}$. Both conditions hold well. At $t=0.01/r=1\,\mathrm s$ the Weibull slope is $2.99$; at the median it differs from $1$ by $6\times10^{-6}$, which is the ratio of delay to median.

With the same $g$ and no healing, \eqref{nohealing} gives a median of $8.9\times10^3\,\mathrm s$. Healing lengthens it by a factor of $2600$.

The second condition sets a limit on area. The delay reaches one tenth of the mean life when $N=0.1/(\kappa_0t_d)=2.2\times10^{10}$, an area of $2.2\times10^4\,\mu\mathrm m^2$. At $1\,\mathrm{cm^2}$, $N=10^{14}$ and $N\kappa_0/r=300$. Equation \eqref{main} would give a median of $0.23\,\mathrm s$. The root of $S^N=1/2$, with $S$ from \eqref{survival}, is $20.0\,\mathrm s$, and the slope there is $2.86$. The early law $N(gt)^3=\ln2$ gives $19\,\mathrm s$. Such a film fails before healing matters much, and the simple law is wrong by a factor of nearly $90$.

\section{Comparison with a real gate oxide}

The geometry is that of a thin SiO$_2$ gate oxide: a few nanometres of oxide and a defect size of roughly $1\,\mathrm{nm}$. The rates $g$ and $r$ are chosen, not measured. A single healing time for every defect is an idealization, and real oxides also gather defects that do not heal. Measured Weibull slopes of SiO$_2$ breakdown tend to rise with thickness, as accumulation suggests. Under the conditions \eqref{cond} this model gives a slope of $1$ for any number of cells at failed shares well above $N\kappa_0H_{n-1}/r$, so there it does not reproduce that trend. Only at smaller shares does the slope rise toward $n$; in the $1\,\mu\mathrm m^2$ example it is $2.2$ at a failed share of $10^{-6}$. The estimates below change one assumption at a time, with the other settings of the $1\,\mu\mathrm m^2$ example fixed. Their factors are not to be multiplied.

\paragraph{Permanent defects.}
Let a share $q$ of created defects never heal. A cell is then permanently defective with probability near $qgt$, against $x$ for healing defects. The two are equal at $q=1/(rt)$, or $8.7\times10^{-6}$ at half the original median. A chain that counts permanent and healing defects separately, solved by matrix exponential, gives $8.1\times10^{-6}$ as the share that halves the median. For $q=0.01$ the median falls to $1.8\times10^5\,\mathrm s$, by a factor of about $126$. Here permanent defects dominate: the hazard per column is $3g(qgt)^2$, and $Nq^2(gt)^3=\ln2$ gives $1.9\times10^5\,\mathrm s$. In this example the exponential law needs almost complete healing: at $q=10^{-6}$ the Weibull slope at the median is already $1.16$.

\paragraph{Bent paths.}
Suppose a defect connects to the cell directly below it or to any of that cell's eight neighbours in the same layer. The smallest conducting sets still have one cell per layer, but there are $9^{n-1}N$ of them, edges aside. Each contributes $\kappa_0$ to leading order; overlaps between sets matter at higher order in $x$. The rate rises by $81$ and the median falls to $2.9\times10^5\,\mathrm s$, or $3.3$ days.

\paragraph{Thin spots.}
A column with $n-1$ cells completes at rate $(n-1)gx^{n-2}$. A share $nx/(n-1)=1.5\times10^{-4}$ of such columns adds as much rate as all the normal ones.

\paragraph{Charged defects.}
A bare elementary charge in a medium of relative permittivity $3.9$ produces $3.7\,\mathrm{MV/cm}$ at $1\,\mathrm{nm}$. Assume that $\ln g$ changes by $1$ per $\mathrm{MV/cm}$ of field along the column and that $r$ does not depend on the field. The charge then speeds creation on one side and slows it on the other. Solving the linear equations for the mean completion time over all cell patterns gives a rate $670$ times higher. The main contribution is a pair at the favourable end, whose probability is raised by about $20$, followed by a third creation speeded by about $100$; division by the three choices of last cell gives the same size. The factor depends steeply on the assumed field dependence: a change of $\ln g$ by $0.5$ per $\mathrm{MV/cm}$ gives only $11$. If $\ln r$ also changes by $1$ per $\mathrm{MV/cm}$, in either direction, one member of an adjacent pair heals faster, the gain of $20$ is lost, and the factor falls from $670$ to $34$. Screening and image charges are also left out, so the number shows that the effect can be large, not how large it is in a real oxide.

\paragraph{Temperature.}
If $g$ and $r$ have activation energies $E_g$ and $E_r$, then $\kappa_0\propto g^nr^{-(n-1)}$ has the effective energy $nE_g-(n-1)E_r$. For assumed values of $0.7$ and $0.5\,\mathrm{eV}$ this is $2.1-1.0=1.1\,\mathrm{eV}$. A rise from $398$ to $408\,\mathrm K$ multiplies the rate by $2.2$. Faster healing offsets part of the faster creation.

\section{Implementation}

Compute $nx$ and $N\kappa_0H_{n-1}/r$ first. If both are small, use \eqref{main}, with \eqref{correction} if needed, for failed shares well above $N\kappa_0H_{n-1}/r$. For smaller shares the transient still matters, and \eqref{general} is needed: in the $1\,\mu\mathrm m^2$ example a failed share of $10^{-6}$ is reached after $135\,\mathrm s$, while \eqref{main} gives $33\,\mathrm s$. If only the second is large, use \eqref{general}. If $nx$ is not small, use the eigenvalues of $B$ in \eqref{survival}.

In the example $\kappa/r$ is $3\times10^{-12}$, so an ordinary double-precision eigenvalue routine can lose many digits of $\kappa$. The fast eigenvalues do not suffer from this, and $\kappa=n!\,g^n/\prod_{\rm fast}\theta_i$ then recovers the slow one without subtraction. At early times the terms of \eqref{survival} nearly cancel in $1-S$; extended precision or, for small $nx$, the integral in \eqref{general} avoids the loss.
